# Quantum and transport lifetimes of electrons scattered by remote impurities

## 1. A case simple enough to see through

Electrons move in a plane. Charged impurities lie in a parallel plane a distance $d$ away. Seen from that distance, fine detail is blurred: a Fourier component of the potential with in-plane wavevector $q$ arrives reduced by $e^{-qd}$. Scattering probabilities involve the square, $e^{-2qd}$.

An electron on a Fermi circle of radius $k_F$, deflected by a small angle $\theta$, changes its wavevector by $q\simeq k_F\theta$. Suppose for the moment that nothing else depends on $q$. The deflection on either side is then distributed as
$$p(\theta)\propto e^{-K\theta},\qquad K=2k_Fd\gg1 .$$

Two lifetimes follow. The quantum lifetime $\tau_q$ is the mean time before an electron leaves its momentum state, so every collision counts fully. The transport lifetime $\tau_t$ is the decay time of the current, and a collision counts only by the forward motion it removes, $1-\cos\theta\simeq\theta^2/2$. Hence
$$\frac{\tau_q}{\tau_t}=\langle1-\cos\theta\rangle\simeq\frac12\,\frac{\int_0^\infty\theta^2e^{-K\theta}d\theta}{\int_0^\infty e^{-K\theta}d\theta}=\frac12\,\frac{2/K^3}{1/K}=\frac1{K^2},$$
$$\boxed{\frac{\tau_t}{\tau_q}\simeq(2k_Fd)^2}$$

This is a random walk in direction. After $N$ independent deflections, symmetric to left and right, the mean forward component is $\langle\cos\theta\rangle^N\simeq(1-1/K^2)^N\simeq e^{-N/K^2}$. About $K^2$ collisions are needed to forget the direction.

The assumption to examine is that "nothing else depends on $q$". It is a statement about screening, and it can fail.

## 2. The screened potential

Take one parabolic, isotropic subband of mass $m$ and spin degeneracy 2, in a medium of permittivity $\varepsilon$. The density of states is $D=m/(\pi\hbar^2)$. Put an impurity of charge $+e$ at $z=0$ and the thin electron sheet at $z=d$.

A slowly varying potential $\phi$ lowers the electron energy by $e\phi$ and draws in a density $De\phi$, of charge $-e^2D\phi$. For one in-plane Fourier component, Poisson's equation is
$$\phi''-q^2\phi=-\frac e\varepsilon\,\delta(z)+2q_s\,\phi\,\delta(z-d),\qquad q_s=\frac{e^2D}{2\varepsilon}=\frac{me^2}{2\pi\varepsilon\hbar^2}.$$
A unit source $-\delta(z-z_0)$ on the right produces $e^{-q|z-z_0|}/(2q)$. Adding both sources,
$$\phi(z)=\frac{e}{2\varepsilon q}e^{-q|z|}-\frac{q_s}{q}\phi(d)\,e^{-q|z-d|}.$$
Setting $z=d$ and solving for $\phi(d)$ gives the electron's potential energy
$$U(q)=-e\phi(d)=-\frac{e^2}{2\varepsilon}\,\frac{e^{-qd}}{q+q_s}.$$

Is the response still $D$ when $q$ is not small? In static linear response it is
$$\Pi(q)=2\int\!\frac{d^2k}{(2\pi)^2}\,\frac{f_k-f_{k+q}}{\epsilon_{k+q}-\epsilon_k}
=4\,\mathrm P\!\!\int_{k<k_F}\!\frac{d^2k}{(2\pi)^2}\,\frac1{\epsilon_{k+q}-\epsilon_k}.$$
The second form follows by relabelling $k+q\to-k$ in the second term. With $x$ the component of $k$ along $q$, the energy difference is $\hbar^2q(q+2x)/2m$, and the other component contributes a width $2\sqrt{k_F^2-x^2}$:
$$\Pi=\frac{2m}{\pi^2\hbar^2q}\,\mathrm P\!\!\int_{-k_F}^{k_F}\frac{\sqrt{k_F^2-x^2}}{x+a}\,dx,\qquad a=\frac q2 .$$
Write $\sqrt{k_F^2-x^2}=(k_F^2-x^2)/\sqrt{k_F^2-x^2}$ and divide:
$$\frac{k_F^2-x^2}{x+a}=a-x+\frac{k_F^2-a^2}{x+a}.$$
The first part integrates to $\pi a$, the second to zero by symmetry. For the third, substitute $x=k_F\cos\alpha$ and $t=\tan(\alpha/2)$. If $a<k_F$ it becomes proportional to
$$\mathrm P\!\!\int_0^\infty\frac{dt}{t_0^2-t^2}=\frac1{2t_0}\left[\ln\left|\frac{t_0+t}{t_0-t}\right|\right]_0^\infty=0,$$
the contributions on the two sides of $t_0$ cancelling. Thus $\Pi=(2m/\pi^2\hbar^2q)(\pi q/2)=D$ for $q<2k_F$. Elastic scattering on the Fermi circle has $q\le2k_F$, so at zero temperature the same $q_s$ serves for all of it.

## 3. The two rates

Let the impurities have sheet density $n_i$ and uncorrelated positions. The interference terms between different impurities then average to zero for $q\ne0$, and their rates add. The golden rule gives
$$\frac1{\tau_q}=\frac{2\pi}\hbar n_i\int\frac{d^2k'}{(2\pi)^2}|U|^2\delta(\epsilon_{k'}-\epsilon_k)
=\frac{n_im}{\pi\hbar^3}\int_0^\pi|U(q)|^2d\theta .$$
Here $\int k'dk'\,\delta(\epsilon_{k'}-\epsilon_k)=m/\hbar^2$, and the two halves of the circle are equal.

For the current, a uniform field adds to the distribution a part $g\cos\beta$, where $\beta$ is the direction of motion measured from the field axis. With $w(\theta)$ the scattering rate per unit angle, collisions change this part at the rate
$$\int_{-\pi}^{\pi}w(\theta)\,g\,[\cos(\beta+\theta)-\cos\beta]\,d\theta=-g\cos\beta\int_{-\pi}^{\pi}w(\theta)(1-\cos\theta)\,d\theta .$$
The term in $\sin\beta\sin\theta$ vanished because $w$ is even. The current therefore relaxes at the rate
$$\frac1{\tau_t}=\frac{n_im}{\pi\hbar^3}\int_0^\pi|U(q)|^2(1-\cos\theta)\,d\theta .$$
Balancing the force $eE$ against the momentum loss $mv/\tau_t$ gives the mobility $\mu=e\tau_t/m$.

The geometry is $q=2k_F\sin(\theta/2)$, so that
$$1-\cos\theta=2\sin^2\frac\theta2=\frac{q^2}{2k_F^2},\qquad d\theta=\frac{dq}{k_F\sqrt{1-q^2/4k_F^2}}.$$
For $k_Fd\gg1$ the exponential confines $q$ to about $1/(2d)\ll k_F$. The square root becomes 1 and the upper limit may go to infinity. Define
$$x=2qd,\qquad s=2q_sd,\qquad F_n(s)=\int_0^\infty\frac{x^ne^{-x}}{(1+x/s)^2}\,dx .$$
Since $e^2/(2\varepsilon q_s)=1/D=\pi\hbar^2/m$, the prefactor of the first rate is
$$\frac{n_im}{\pi\hbar^3}\left(\frac{\pi\hbar^2}{m}\right)^2\frac1{2k_Fd}=\frac{\pi\hbar n_i}{2mk_Fd}.$$
The second rate has the extra factor $q^2/2k_F^2=x^2/(8k_F^2d^2)$. Hence
$$\frac1{\tau_q}=\frac{\pi\hbar n_i}{2mk_Fd}F_0,\qquad
\frac1{\tau_t}=\frac{\pi\hbar n_i}{16m(k_Fd)^3}F_2,\qquad
\frac{\tau_t}{\tau_q}=2K^2\frac{F_0}{F_2}.$$

The integrals have closed forms. Let $G=\int_0^\infty e^{-x}dx/(x+s)=e^sE_1(s)$, with $E_1$ the exponential integral. Integration by parts gives $\int_0^\infty e^{-x}dx/(x+s)^2=1/s-G$, so $F_0=s-s^2G$. Using $x^2/(x+s)^2=1-2s/(x+s)+s^2/(x+s)^2$,
$$F_2=s^2\left[1+s-s(2+s)G\right].$$

## 4. Two limits of the screening

**Strong screening, $q_sd\gg1$.** Here $F_0\to1$ and $F_2\to2$, and the result of section 1 returns:
$$\frac{\tau_t}{\tau_q}\to K^2,\qquad\frac1{\tau_q}\to\frac{\pi\hbar n_i}{2mk_Fd},\qquad\frac1{\tau_t}\to\frac{\pi\hbar n_i}{8m(k_Fd)^3}.$$
The quantum lifetime grows as $d$ and the transport lifetime as $d^3$, at fixed densities.

The first correction comes from $(1+x/s)^{-2}=1-2x/s+\dots$, which gives $F_0=1-2/s+\dots$ and $F_2=2-12/s+\dots$. Then
$$\frac{\tau_t}{\tau_q}\simeq K^2\left(1+\frac4s\right)=4k_F^2\left(d^2+\frac{2d}{q_s}\right).$$
A linear term accompanies the quadratic one, and it fades slowly.

The curvature of the Fermi circle gives another correction. With $q/2k_F=x/2K$, the factor dropped earlier is $1+x^2/(8K^2)+\dots$. For perfect screening the numerator becomes $1+1/(4K^2)$ and the denominator $2[1+3/(2K^2)]$, so the ratio is $K^2-5/4+\dots$.

**Weak screening, $q_sd\ll1$ with $k_Fd\gg1$ still.** As $s\to0$, $G$ grows only logarithmically and $sG\to0$. Thus $F_0\to s$ and $F_2\to s^2$:
$$\frac{\tau_t}{\tau_q}\to\frac{2K^2}s=\frac{4k_F^2d}{q_s}.$$
The ratio is now linear in $d$, though still quadratic in $k_F$. The quantum rate is dominated by $q\sim q_s$, where screening, not distance, cuts off the Coulomb potential. The transport rate still draws on $q\sim1/(2d)$. Full angular integration at $k_Fd=100$ and $q_sd=0.001$ gives a local power of $d$ equal to 1.008, with $k_F$ and $q_s$ fixed.

The square law in $d$ therefore needs two conditions, $k_Fd\gg1$ and $q_sd\gg1$. Small angles alone are not enough.

## 5. Numbers for a remote-doped channel

Take round parameters: $m=0.07\,m_e$, relative permittivity 13, electron and impurity densities both $3\times10^{11}\ \mathrm{cm^{-2}}$, and $d=30$ nm to the centre of the electron charge. Then
$$k_F=\sqrt{2\pi n}=\sqrt{2\pi\times0.003}\ \mathrm{nm^{-1}}=0.137\ \mathrm{nm^{-1}},\quad k_Fd=4.12,\quad q_sd=6.11 .$$
The limiting ratio is $(2\times4.119)^2=67.9$.

With $n_i=n$, the combination $\pi\hbar n_i/m$ equals $E_F/\hbar$. The Fermi energy is 10.26 meV and $\hbar=0.658$ meV ps, so this is $15.6\ \mathrm{ps^{-1}}$. The limiting lifetimes are
$$\tau_q=\frac{2\times4.119}{15.6}=0.53\ \mathrm{ps},\qquad\tau_t=\frac{8\times4.119^3}{15.6}=35.9\ \mathrm{ps}.$$

Full angular integration gives 0.61 ps and 52.8 ps, a ratio of 86.8. This is 28% above $K^2$. The small-angle closed form with finite screening already gives 88.2, so screening explains the excess and the curvature of the circle takes back a little. The rms deflection is 8.8 degrees.

The transport mobility is $1.3\times10^6\ \mathrm{cm^2/Vs}$. Inserting $\tau_q$ in its place would give $1.5\times10^4$. Conversely, the level half-width $\hbar/2\tau_q=0.54$ meV cannot be inferred from the mobility without knowing the angular distribution.

At fixed densities the approach to the square law is slow:

| $d$ (nm) | $\tau_t/\tau_q$ | divided by $K^2$ |
|---:|---:|---:|
| 10 | 12.0 | 1.60 |
| 30 | 86.8 | 1.28 |
| 120 | 1171 | 1.08 |

At 30 nm the local power of $d$ is 1.82, not 2. The linear term found above accounts for the direction of this departure.

## 6. When the impurities are not independent

If the charges could rearrange before freezing in place, their repulsion suppresses long-wavelength density fluctuations. Let $v(q)$ be the interaction between two impurities. From the solution in section 2 at $z=0$,
$$v(q)=e\phi(0)=\frac{e^2}{2\varepsilon q}\left[1-\frac{q_se^{-2qd}}{q+q_s}\right].$$

In a mean-field treatment, a fluctuation $\rho_q$ of $N$ impurities in area $A$ costs free energy $\tfrac12|\rho_q|^2(k_BT_0/N+v/A)$ for each Fourier component, where $T_0$ is the freezing temperature. Equipartition gives the factor multiplying $|U|^2$:
$$S(q)=\frac{\langle|\rho_q|^2\rangle}N=\frac1{1+n_iv(q)/k_BT_0}.$$

For strong correlation and strong screening, the 1 in the denominator is negligible and $S\propto x/(1-e^{-x})$. Expanding $e^{-x}/(1-e^{-x})=\sum_{j\ge1}e^{-jx}$ and integrating term by term,
$$\frac{\tau_t}{\tau_q}\to2K^2\frac{\int_0^\infty x\,dx/(e^x-1)}{\int_0^\infty x^3dx/(e^x-1)}=2K^2\,\frac{\pi^2/6}{\pi^4/15}=\frac5{\pi^2}K^2 .$$
Within this model the square law survives, but its coefficient is roughly halved.

For the example with a rough $T_0=100$ K, the lifetimes rise to about 6.6 and 324 ps, and the ratio falls to 49. The lifetimes are thus far more sensitive to correlation than their ratio is. The coupling $e^2\sqrt{\pi n_i}/(4\pi\varepsilon k_BT_0)$ is about 1.25 here, not small, so these mean-field values are estimates; short-range correlations lower them by some 10 to 15%.

## 7. Comparison with a real channel

The parameters are rough values for a GaAs-channel modulation-doped structure at low temperature. The density is low and the separation large compared with a typical room-temperature transistor of this family, which has roughly $10^{12}\ \mathrm{cm^{-2}}$ and a spacer of a few nanometres. One assumption at risk is that remote impurities are the sole scatterers. A background of $10^{15}\ \mathrm{cm^{-3}}$ charged impurities, within 500 nm on each side, lowers $\tau_q$ from 0.61 to 0.55 ps but halves $\tau_t$ to 26 ps. The ratio drops to 48. These are thin-sheet values. Most of the added transport rate comes from impurities within 10 nm of the electrons, so the numbers shift once the channel thickness is included, though $\tau_t$ is still roughly halved. Nearby charges scatter through large angles, so they harm the current far more than they shorten the state lifetime. A measured ratio below $K^2$ therefore does not by itself refute remote scattering.

**Thickness.** Let the electron density across the channel be $b^3z^2e^{-bz}/2$, with $z$ measured from the interface and mean depth $3/b=10$ nm, keeping $d$ fixed to that mean. The ratio falls to 64. Spreading the donors uniformly over 10 nm changes it much less, to 84.

**Exchange.** Replacing $q_s$ by $q_s(1-g)$, with the Hubbard estimate $g=q/(2\sqrt{q^2+k_F^2})$, gives 74. These shifts are each relative to the thin-sheet value 86.8 and need not add.

**Temperature.** At 4 K the ratio is 88, almost unchanged. At 77 K, averaging $\tau_t$ with weight $E(-\partial f/\partial E)$ and the quantum rate with weight $-\partial f/\partial E$ gives 102 ps and 0.31 ps, an apparent ratio near 330. This is not a ratio at one energy. In the strong-screening limit $\tau_t\propto k^3$, so fast electrons dominate the first average, while $1/\tau_q\propto1/k$ favours slow ones in the second. This averaging accounts for most of the rise in the ratio. Screening also weakens, $q_s$ falling by the factor $1-e^{-E_F/k_BT}=0.79$; that shortens both lifetimes and causes the larger part of the fall in $\tau_q$, but it largely cancels in the ratio. The estimate uses the long-wavelength thermal screening and omits phonons. At 300 K, a rough phonon-limited mobility of $8000\ \mathrm{cm^2/Vs}$ corresponds to 0.32 ps, far below even the zero-temperature impurity value of 52.8 ps. The remote-impurity ratio then no longer describes the channel.

**Born approximation.** The rms screened potential is 1.1 meV, about 11% of the Fermi energy. Separate collisions also require the quantum mean free path $\ell_q=v_F\tau_q$, with $v_F=\hbar k_F/m$, to exceed the range $d$ of the potential. In the strong-screening limit, using $k_F^2=2\pi n$,
$$\ell_q=\frac{\hbar k_F}m\,\frac{2mk_Fd}{\pi\hbar n_i}=\frac{4n}{n_i}\,d .$$
Increasing $d$ does not improve this condition; lowering $n_i/n$ does. Here $\ell_q=138$ nm and $d/\ell_q=0.22$, so $\tau_q$ is a leading-order estimate with a correction that has not been calculated.

**Electrostatics.** The spacer field is 0.042 MV/cm, well below a rough GaAs breakdown field of 0.4 MV/cm, and for a thin sheet the potential drop over $d$ is 0.125 V. A triangular well with the mean field puts the second subband 23 meV above the first, but this is unreliable. With $n_i=n$ and no deeper charge, the self-consistent spacing is only about 10 meV, close to $E_F$, so the second subband is at the edge of occupation; a depletion charge above $10^{11}\ \mathrm{cm^{-2}}$ can instead push the spacing beyond 23 meV. The real field dies away behind the electrons, where the second subband extends, so the spacing depends on any fixed charge deeper in the substrate. That only one subband is occupied is therefore an assumption of this example; for a real structure it needs a self-consistent calculation or a measurement.

For charge very close to the channel, as at the interface of a MOS transistor, the small-angle argument fails. With the present $k_F$ and $d=1$ nm, $k_Fd$ is only 0.14, and $(2k_Fd)^2$ would fall below 1. The full angular integrals are then needed, with the channel thickness and the different permittivities of oxide and semiconductor included. The remaining values are in the numerical output.

## Table of computed values

```
effective mass: 0.07 m_e; relative permittivity: 13
electron density: 3.0e+11 cm^-2; donors: 3.0e+11 cm^-2
separation d: 30 nm
Fermi wavevector kF: 0.1373 nm^-1; Fermi energy: 10.26 meV
screening wavevector qs: 0.2035 nm^-1
kF d: 4.119; qs d: 6.105; s = 2 qs d: 12.211
limit (2 kF d)^2: 67.86
limit tau_q: 0.528 ps
limit tau_t: 35.86 ps
small-angle closed-form ratio: 88.19
full quadrature tau_q: 0.608 ps; tau_t: 52.77 ps
full quadrature ratio: 86.81
transport mobility: 1.326e+06 cm^2/Vs
mobility if tau_q were used: 1.527e+04 cm^2/Vs
level half-width hbar/(2 tau_q): 0.541 meV
rms scattering angle: 8.75 degrees
limit rms angle sqrt(2)/(2 kF d): 9.84 degrees
local power of d at this separation: 1.816
d = 10 nm: ratio 12.02; (2 kF d)^2 7.54; quotient 1.595
d = 20 nm: ratio 41.74; (2 kF d)^2 30.16; quotient 1.384
d = 30 nm: ratio 86.81; (2 kF d)^2 67.86; quotient 1.279
d = 60 nm: ratio 312.39; (2 kF d)^2 271.43; quotient 1.151
d = 120 nm: ratio 1170.95; (2 kF d)^2 1085.73; quotient 1.078
d = 1000 nm: ratio 76135.26; (2 kF d)^2 75398.22; quotient 1.010
weak-screening test, qs d = 0.001: power of d 1.008
model inputs: channel depth 10 nm, donor layer 10 nm, freezing 100 K
background: 1.0e+15 cm^-3 within 500 nm each side
thick channel: tau_q 0.510 ps; tau_t 32.59 ps; ratio 63.91
spread donor layer: tau_q 0.603 ps; tau_t 50.40 ps; ratio 83.52
exchange-correlation local field: tau_q 0.551 ps; tau_t 40.81 ps; ratio 74.11
correlated donors: tau_q 6.646 ps; tau_t 323.71 ps; ratio 48.70
with background impurities: tau_q 0.546 ps; tau_t 26.01 ps; ratio 47.66
temperature 4 K: tau_q 0.607 ps; tau_t 53.14 ps; ratio 87.55
temperature 77 K: tau_q 0.313 ps; tau_t 102.34 ps; ratio 326.60
rough 300 K phonon mobility (input): 8000 cm^2/Vs
phonon relaxation time from it: 0.32 ps
rms screened donor potential: 1.08 meV; over Fermi energy: 0.106
quantum mean free path: 138 nm; d over path: 0.217
spacer field: 0.0418 MV/cm; drop over d: 0.125 V
triangular-well subband spacing: 23.3 meV
```
